# Bulk and Dipole Terms of the Effective Work Function: a program that tests the result

```python
# RESULT UNDER TEST
#   Free metal:       Phi_m   = D_m - mu
#   Under insulator:  Phi_eff = Delta + D_i - mu
#   Hence Phi_eff - Phi_m = Delta - (D_m - D_i): only dipole terms change.
# mu    : metal Fermi level minus mean electrostatic energy in the metal
# D_m   : electrostatic step from metal interior to vacuum (free metal)
# D_i   : electrostatic step from insulator interior to vacuum
# Delta : electrostatic step from metal interior to insulator interior
# Model: Kohn-Sham with local exchange along z, one transverse mode per
# area, mirror symmetry about z = 0, Hartree atomic units internally.
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import expit

EV = physical_constants["Hartree energy in eV"][0]
step = 0.2             # grid spacing
area = 25.0            # area per transverse mode
kT = 0.008             # electronic smearing
line_density = 0.25    # metal electrons per bohr and per area
metal_half = 60.0      # half thickness of the metal
period = 4.8           # spacing of insulator sheets
sheets = 8             # sheets in each insulator layer
well_depth = 0.6       # short-range ion attraction
ion_width = 0.5        # Gaussian width of ion charge and ion well
vacuum = 20.0          # vacuum outside the outer surface
tail_density = 1e-7    # regularizes exchange in the far density tail
layer_half = sheets * period / 2


def exchange(n):
    return -(3 / np.pi) ** (1 / 3) * n / (n + tail_density) ** (2 / 3)


def screened_poisson(k2, source):
    """Solve -w'' + k2 w = source, w'(0) = 0, w = 0 at the far end."""
    band = np.zeros((3, len(source)))
    band[0, 1:] = -1 / step**2
    band[2, :-1] = -1 / step**2
    band[1] = 2 / step**2 + k2
    band[1, 0] -= 1 / step**2
    return solve_banded((1, 1), band, source)


def electrons(potential, count):
    """Density, local density of states and Fermi level."""
    size = len(potential)
    wanted = int(count / 4) + 20
    off = np.full(size - 1, -0.5 / step**2)
    levels, weights = [], []
    for parity in (1, -1):
        diag = potential + 1 / step**2
        diag[0] -= parity * 0.5 / step**2
        e, psi = eigh_tridiagonal(diag, off, select="i",
                                  select_range=(0, wanted - 1))
        levels.append(e)
        weights.append(psi**2 / (2 * step))
    e = np.concatenate(levels)
    w = np.hstack(weights)
    fermi = brentq(lambda m: 2 * expit((m - e) / kT).sum() - count,
                   e.min() - 1, e.max() + 1, xtol=1e-13)
    f = expit((fermi - e) / kT)
    empty = expit((e - fermi) / kT)
    return 2 / area * (w @ f), 2 / area * (w @ (f * empty / kT)), fermi


def solve_system(length, half_metal, centres):
    """Self-consistent solution with Anderson-accelerated mixing."""
    z = (np.arange(int(round(length / step))) + 0.5) * step
    n_plus = np.where(z < half_metal, line_density / area, 0.0)
    well = np.zeros_like(z)
    for c in centres:
        shape = np.exp(-0.5 * ((z - c) / ion_width) ** 2)
        n_plus += 2 / area * shape / (ion_width * np.sqrt(2 * np.pi))
        well -= well_depth * shape
    count = 2 * step * area * n_plus.sum()
    v = exchange(n_plus)
    xs, gs = [], []
    zero = np.zeros_like(z)
    for iteration in range(300):
        n, dos, fermi = electrons(v + well, count)
        v_es = screened_poisson(zero, 4 * np.pi * (n - n_plus))
        r = v_es + exchange(n) - v
        if np.abs(r).max() < 1e-7:
            break
        # local screening estimate at fixed electron number
        k2 = 4 * np.pi * dos
        w_r = screened_poisson(k2, k2 * r)
        w_1 = screened_poisson(k2, k2)
        shift = (k2 @ (r - w_r)) / (k2 @ (1 - w_1) + 1e-30)
        if k2.max() < 1e-6:
            shift = 0.0
        g = r - w_r + shift * w_1
        xs.append(v.copy())
        gs.append(g)
        xs, gs = xs[-9:], gs[-9:]
        v = v + 0.5 * g
        if len(xs) > 2:
            dx = np.diff(np.array(xs), axis=0).T
            dg = np.diff(np.array(gs), axis=0).T
            gamma = np.linalg.lstsq(dg, g, rcond=None)[0]
            v = v - (dx + 0.5 * dg) @ gamma
    assert np.abs(r).max() < 1e-7, "self-consistency not reached"
    return dict(z=z, n=n, ves=v_es, total=v + well, fermi=fermi)


def band_edges(cell):
    """Edges of the first gap: Bloch problem at the zone boundary."""
    m = len(cell)
    ham = np.diag(cell + 1 / step**2)
    ham += np.diag(np.full(m - 1, -0.5 / step**2), 1)
    ham += np.diag(np.full(m - 1, -0.5 / step**2), -1)
    ham[0, -1] += 0.5 / step**2
    ham[-1, 0] += 0.5 / step**2
    return np.linalg.eigvalsh(ham)[:2]


# Infinite metal: no slab and no surface enter here
def filling(m):
    return 2 / np.pi * quad(lambda k: expit((m - k * k / 2) / kT), 0, 3,
                            epsabs=1e-11, limit=200)[0] - line_density


mu_kin = brentq(filling, -0.2, 0.5)
mu_x = exchange(line_density / area)
mu_bulk = mu_kin + mu_x

# Free metal
metal = solve_system(metal_half + vacuum, metal_half, [])
inner = metal["z"] < 8
V_m = metal["ves"][inner].mean()
D_m = -V_m
Phi_m = -metal["fermi"]
mu_free = metal["fermi"] - V_m

# Free insulator
offsets = (np.arange(sheets) - (sheets - 1) / 2) * period
slab = solve_system(layer_half + vacuum, 0.0, offsets)
cell_points = int(round(period / step))
D_i = -slab["ves"][:cell_points].mean()
E_v, E_c = band_edges(slab["total"][:cell_points])
chi = -E_c

print("INPUTS (atomic units: hartree, bohr)")
print(f"area per mode = {area:.1f} bohr^2; smearing kT = {kT:.3f} hartree")
print(f"metal: {line_density:.2f} electrons/bohr per area, "
      f"thickness {2 * metal_half:.0f} bohr")
print(f"insulator: {sheets} sheets, period {period:.1f} bohr, "
      f"2 electrons per sheet and area")
print(f"ion well depth = {well_depth:.2f} hartree, "
      f"ion width = {ion_width:.2f} bohr")
print(f"grid spacing = {step:.2f} bohr; outer vacuum = {vacuum:.0f} bohr")
print(f"exchange tail density = {tail_density:.1e} bohr^-3")
print(f"1 hartree = {EV:.6f} eV")
print("FREE METAL")
print(f"infinite metal: kinetic part of mu = {mu_kin * EV:.4f} eV")
print(f"infinite metal: exchange part of mu = {mu_x * EV:.4f} eV")
print(f"infinite metal: mu = {mu_bulk * EV:.4f} eV")
print(f"slab interior: mu = {mu_free * EV:.4f} eV")
print(f"surface dipole step D_m = {D_m * EV:.4f} eV")
print(f"work function Phi_m = {Phi_m * EV:.4f} eV")
print("FREE INSULATOR")
print(f"surface dipole step D_i = {D_i * EV:.4f} eV")
print(f"electron affinity chi = {chi * EV:.4f} eV")
print(f"band gap = {(E_c - E_v) * EV:.4f} eV")

assert abs(mu_free - mu_bulk) * EV < 0.005
assert abs(Phi_m - (D_m - mu_bulk)) * EV < 0.005
moment_m = step * np.sum(metal["z"] * (
    metal["n"] - np.where(metal["z"] < metal_half, line_density / area, 0)))
assert abs(4 * np.pi * moment_m - D_m) * EV < 0.005

changes = []
for gap in (0.0, 2.0, 12.0):
    first = metal_half + gap
    right = first + layer_half + offsets
    stack = solve_system(first + 2 * layer_half + vacuum, metal_half,
                         np.concatenate([right, -right]))
    fermi = stack["fermi"]
    V_metal = stack["ves"][stack["z"] < 8].mean()
    mu_stack = fermi - V_metal
    mid = int(round((first + layer_half) / step))
    cell = slice(mid, mid + cell_points)
    Delta = stack["ves"][cell].mean() - V_metal
    valence, conduction = band_edges(stack["total"][cell])
    barrier = conduction - fermi
    Phi_eff = -fermi       # vacuum outside the insulator is the zero
    from_terms = Delta + D_i - mu_bulk
    # density rearrangement relative to the two separate fragments
    delta_n = stack["n"].copy()
    delta_n[:len(metal["n"])] -= metal["n"]
    whole = np.concatenate([slab["n"][::-1], slab["n"]])
    start = mid - len(slab["n"])
    delta_n[start:start + len(whole)] -= whole
    moment = step * np.sum(stack["z"] * delta_n)
    change = Phi_eff - Phi_m
    changes.append(change * EV)

    print(f"STACK, extra spacing = {gap:.1f} bohr")
    print(f"mu in metal interior = {mu_stack * EV:.4f} eV")
    print(f"interface step Delta = {Delta * EV:.4f} eV")
    print(f"Phi_eff read from vacuum level = {Phi_eff * EV:.4f} eV")
    print(f"Phi_eff from Delta + D_i - mu = {from_terms * EV:.4f} eV")
    print(f"electron barrier = {barrier * EV:.4f} eV")
    print(f"barrier + affinity = {(barrier + chi) * EV:.4f} eV")
    print(f"Phi_eff - Phi_m = {change * EV:.4f} eV")
    print(f"first moment of delta_n = {moment:.6f} electrons/bohr")
    print(f"change from that moment = {4 * np.pi * moment * EV:.4f} eV")

    assert valence + 6 * kT < fermi < conduction - 6 * kT
    assert abs(mu_stack - mu_bulk) * EV < 0.005
    assert abs(Phi_eff - from_terms) * EV < 0.01
    assert abs(barrier + chi - Phi_eff) * EV < 0.01
    assert abs(change - (Delta - (D_m - D_i))) * EV < 0.01
    assert abs(change - 4 * np.pi * moment) * EV < 0.01

# contact changes the dipole part visibly; a wide vacuum gap does not
assert max(abs(changes[0]), abs(changes[1])) > 0.05
assert abs(changes[2]) < 0.01
print("PASS")
```

It prints:

```
INPUTS (atomic units: hartree, bohr)
area per mode = 25.0 bohr^2; smearing kT = 0.008 hartree
metal: 0.25 electrons/bohr per area, thickness 120 bohr
insulator: 8 sheets, period 4.8 bohr, 2 electrons per sheet and area
ion well depth = 0.60 hartree, ion width = 0.50 bohr
grid spacing = 0.20 bohr; outer vacuum = 20 bohr
exchange tail density = 1.0e-07 bohr^-3
1 hartree = 27.211386 eV
FREE METAL
infinite metal: kinetic part of mu = 2.1176 eV
infinite metal: exchange part of mu = -5.7730 eV
infinite metal: mu = -3.6554 eV
slab interior: mu = -3.6565 eV
surface dipole step D_m = 1.4016 eV
work function Phi_m = 5.0581 eV
FREE INSULATOR
surface dipole step D_i = 1.7403 eV
electron affinity chi = 1.1502 eV
band gap = 12.3052 eV
STACK, extra spacing = 0.0 bohr
mu in metal interior = -3.6565 eV
interface step Delta = -1.0061 eV
Phi_eff read from vacuum level = 4.3907 eV
Phi_eff from Delta + D_i - mu = 4.3897 eV
electron barrier = 3.2405 eV
barrier + affinity = 4.3907 eV
Phi_eff - Phi_m = -0.6673 eV
first moment of delta_n = -0.001952 electrons/bohr
change from that moment = -0.6673 eV
STACK, extra spacing = 2.0 bohr
mu in metal interior = -3.6565 eV
interface step Delta = -0.4039 eV
Phi_eff read from vacuum level = 4.9930 eV
Phi_eff from Delta + D_i - mu = 4.9919 eV
electron barrier = 3.8428 eV
barrier + affinity = 4.9930 eV
Phi_eff - Phi_m = -0.0651 eV
first moment of delta_n = -0.000190 electrons/bohr
change from that moment = -0.0651 eV
STACK, extra spacing = 12.0 bohr
mu in metal interior = -3.6565 eV
interface step Delta = -0.3385 eV
Phi_eff read from vacuum level = 5.0584 eV
Phi_eff from Delta + D_i - mu = 5.0573 eV
electron barrier = 3.9082 eV
barrier + affinity = 5.0584 eV
Phi_eff - Phi_m = 0.0003 eV
first moment of delta_n = 0.000001 electrons/bohr
change from that moment = 0.0003 eV
PASS
```
